# How a 5 K thermometer offset changes an oxidation rate constant: a numerical check

```python
# Result under test: if a thermometer reads T but the surface is at T + d, an
# Arrhenius rate constant k = k0 exp(-E/(kB T)) filed under T is wrong by the
# fraction exp(E d/(kB T (T+d))) - 1, close to E d/(kB T^2): about 7 percent
# for E = 2 eV, T = 1273 K, |d| = 5 K.
# Symbols: L = linear rate constant (nm/min), B = parabolic one (nm^2/min),
# x = oxide thickness (nm), A = B/L (nm), d = actual minus read temperature (K).
import numpy as np
from scipy.constants import k as boltzmann_J, e as charge
from scipy.integrate import quad, solve_ivp

kB = boltzmann_J / charge            # eV/K
T, d = 1273.0, 5.0
E_L, E_B = 2.0, 0.8                  # activation energies, eV
L_ref, B_ref = 12.0, 5000.0          # rough values at 1273 K
run_time = 5.0                       # min


def arrhenius(value_at_T, energy, temperature):
    return value_at_T * np.exp(-energy / kB * (1 / temperature - 1 / T))


def tail_fraction(temperature):
    """Fraction of a two-quadratic-term energy distribution above E_L."""
    kT = kB * temperature
    f = lambda energy: np.exp(-energy / kT) / kT
    return quad(f, E_L, E_L + 40 * kT, epsabs=0, epsrel=1e-11, limit=200)[0]


def grow(temperature_of_time, times, pressure=1.0):
    """Integrate reaction and diffusion in series, starting from bare surface."""
    def rate(t, x):
        temp = temperature_of_time(t)
        lin = pressure * arrhenius(L_ref, E_L, temp)
        par = pressure * arrhenius(B_ref, E_B, temp)
        return 1 / (1 / lin + 2 * x / par)
    sol = solve_ivp(rate, (0, times[-1]), [0.0], t_eval=times,
                    rtol=1e-10, atol=1e-10, max_step=0.1)
    assert sol.success
    return sol.y[0]


def thickness(temp, pressure=1.0):
    return grow(lambda t: temp, [run_time], pressure)[-1]


# Sensitivity and exact change, against quadrature of the energy tail
s = E_L / (kB * T**2)
linear = s * d
up = np.exp(E_L * d / (kB * T * (T + d))) - 1
down = np.exp(-E_L * d / (kB * T * (T - d))) - 1
tail_0 = tail_fraction(T)
tail_up = tail_fraction(T + d) / tail_0 - 1
tail_down = tail_fraction(T - d) / tail_0 - 1
assert abs(tail_0 / np.exp(-E_L / (kB * T)) - 1) < 1e-8
assert abs(tail_up - up) < 1e-8 and abs(tail_down - down) < 1e-8
# odd part: linear law, up to a cubic term of relative size below (s d)^2/6
assert abs((tail_up - tail_down) / 2 / linear - 1) < 2e-3
# even part: second-order term, up to a quartic term
second = 0.5 * linear**2 * (1 - 2 * kB * T / E_L)
assert abs((tail_up + tail_down) / 2 / second - 1) < 1e-2
# the claim itself: both signs and the estimate round to 7 percent
assert all(round(100 * abs(v)) == 7 for v in (linear, tail_up, tail_down))

# Film thickness: closed solution and its temperature sensitivity
x0 = thickness(T)
A = B_ref / L_ref
assert abs((x0**2 / B_ref + x0 / L_ref) / run_time - 1) < 1e-7
s_B = E_B / (kB * T**2)
s_x = (A * s + x0 * s_B) / (A + 2 * x0)
s_x_numeric = (thickness(T + 1) - thickness(T - 1)) / (2 * x0)
assert abs(s_x_numeric / s_x - 1) < 1e-3
x_up, x_down = thickness(T + d), thickness(T - d)
B_up = arrhenius(B_ref, E_B, T + d) / B_ref - 1

# Inverse problem: grow at T + d, fit t = x^2/B + x/L, file the result under T
times = np.arange(1.0, 11.0)
film = grow(lambda t: T + d, times)
coef = np.linalg.lstsq(np.column_stack([film**2, film]), times, rcond=None)[0]
L_fit = 1 / coef[1]
fit_misfit = np.max(np.abs(coef[0] * film**2 + coef[1] * film - times))
assert fit_misfit < 1e-6
assert abs(L_fit / L_ref - 1 - up) < 1e-5

# Arrhenius plot against read temperatures, with the surface hotter by d
T_low, T_high = 1173.0, 1373.0
u = np.linspace(1 / T_high, 1 / T_low, 201)
u0, h = (u[0] + u[-1]) / 2, (u[-1] - u[0]) / 2
log_rate = np.log(arrhenius(L_ref, E_L, 1 / u + d))
v = (u - u0) / h
slope, level = np.polyfit(v, log_rate, 1)
E_app = -kB * slope / h
E_app_formula = E_L / (1 + d * u0)**2
assert abs(E_app / E_app_formula - 1) < 1e-6
residual = np.max(np.abs(log_rate - slope * v - level))
residual_formula = 2 / 3 * E_L / kB * d * h**2
# 3 percent covers the finite number of points and the next order in d*u0
assert abs(residual / residual_formula - 1) < 0.03
assert residual < 0.01 * up          # the plot hides the offset

# Effects left out of the estimate
prefactor = (T + d) / T - 1
E_shift = 0.1
energy_effect = E_shift * d / (kB * T**2)
noise = 2.0
phase = np.linspace(0, 2 * np.pi, 2000, endpoint=False)
wave = T + noise * np.sqrt(2) * np.sin(phase)
noise_effect = np.mean(arrhenius(1.0, E_L, wave)) - 1
p_change = 0.02
pressure_effect = thickness(T, 1 + p_change) / x0 - 1
gap, lag = 20.0, 0.5
x_cold = grow(lambda t: T - gap * np.exp(-t / lag), [run_time])[-1]
cold_effect = x_cold / x0 - 1


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Read temperature T", T, "K", 0)
show("Offset size |d|", d, "K", 0)
show("Activation energy E of L", E_L, "eV", 1)
show("Boltzmann constant times 1e5", kB * 1e5, "eV/K", 4)
show("Thermal energy kB T", kB * T, "eV", 4)
show("Ratio E/(kB T)", E_L / (kB * T), "(pure number)")
show("Relative offset d/T", 100 * d / T, "percent", 3)
show("Sensitivity E/(kB T^2)", 100 * s, "percent per K", 3)
show("Linear estimate of change", 100 * linear, "percent")
show("Exact change, surface 5 K hotter", 100 * up, "percent")
show("Exact change, surface 5 K colder", 100 * down, "percent")
show("Same from energy tail, hotter", 100 * tail_up, "percent")
show("Same from energy tail, colder", 100 * tail_down, "percent")
show("Second-order term", 100 * second, "percent", 3)
show("Offset giving 1 percent (linear)", 0.01 / s, "K")
show("Linear constant L at T", L_ref, "nm/min", 1)
show("Parabolic constant B at T", B_ref, "nm^2/min", 0)
show("Activation energy of B", E_B, "eV", 1)
show("Length A = B/L", A, "nm", 1)
show("Run time", run_time, "min", 1)
show("Thickness at T", x0, "nm")
show("Thickness, surface 5 K hotter", x_up, "nm")
show("Thickness, surface 5 K colder", x_down, "nm")
show("Thickness change, hotter", 100 * (x_up / x0 - 1), "percent")
show("Thickness change, colder", 100 * (x_down / x0 - 1), "percent")
show("Thickness sensitivity, formula", 100 * s_x, "percent per K", 3)
show("Thickness sensitivity, numeric", 100 * s_x_numeric, "percent per K", 3)
show("Change of B, hotter", 100 * B_up, "percent")
show("L fitted to growth at T + 5 K", L_fit, "nm/min", 3)
show("Error of fitted L", 100 * (L_fit / L_ref - 1), "percent")
show("Arrhenius plot, lowest reading", T_low, "K", 0)
show("Arrhenius plot, highest reading", T_high, "K", 0)
show("Arrhenius plot, centre 1/u0", 1 / u0, "K", 1)
show("Half-width h times 1e5", h * 1e5, "1/K", 3)
show("Apparent activation energy, fit", E_app, "eV", 4)
show("Apparent activation energy, formula", E_app_formula, "eV", 4)
show("Largest plot residual, fit", 100 * residual, "percent", 4)
show("Largest plot residual, formula", 100 * residual_formula, "percent", 4)
show("Neglected: prefactor like T changes by", 100 * prefactor, "percent")
show("Neglected: assumed error of E", E_shift, "eV", 1)
show("  its effect on the estimate", 100 * energy_effect, "percent")
show("Neglected: temperature noise, rms", noise, "K", 1)
show("  its effect on mean L", 100 * noise_effect, "percent", 3)
show("Neglected: steam pressure change", 100 * p_change, "percent", 1)
show("  its effect on thickness", 100 * pressure_effect, "percent")
show("Neglected: wafer cold at start by", gap, "K", 0)
show("  warming time constant", lag, "min", 1)
show("  its effect on thickness", 100 * cold_effect, "percent")
print("tests ok")
```

Running it gives:

```
Read temperature T: 1273 K
Offset size |d|: 5 K
Activation energy E of L: 2.0 eV
Boltzmann constant times 1e5: 8.6173 eV/K
Thermal energy kB T: 0.1097 eV
Ratio E/(kB T): 18.23 (pure number)
Relative offset d/T: 0.393 percent
Sensitivity E/(kB T^2): 1.432 percent per K
Linear estimate of change: 7.16 percent
Exact change, surface 5 K hotter: 7.39 percent
Exact change, surface 5 K colder: -6.94 percent
Same from energy tail, hotter: 7.39 percent
Same from energy tail, colder: -6.94 percent
Second-order term: 0.228 percent
Offset giving 1 percent (linear): 0.70 K
Linear constant L at T: 12.0 nm/min
Parabolic constant B at T: 5000 nm^2/min
Activation energy of B: 0.8 eV
Length A = B/L: 416.7 nm
Run time: 5.0 min
Thickness at T: 53.21 nm
Thickness, surface 5 K hotter: 56.45 nm
Thickness, surface 5 K colder: 50.07 nm
Thickness change, hotter: 6.10 percent
Thickness change, colder: -5.89 percent
Thickness sensitivity, formula: 1.199 percent per K
Thickness sensitivity, numeric: 1.199 percent per K
Change of B, hotter: 2.89 percent
L fitted to growth at T + 5 K: 12.887 nm/min
Error of fitted L: 7.39 percent
Arrhenius plot, lowest reading: 1173 K
Arrhenius plot, highest reading: 1373 K
Arrhenius plot, centre 1/u0: 1265.1 K
Half-width h times 1e5: 6.209 1/K
Apparent activation energy, fit: 1.9843 eV
Apparent activation energy, formula: 1.9843 eV
Largest plot residual, fit: 0.0293 percent
Largest plot residual, formula: 0.0298 percent
Neglected: prefactor like T changes by: 0.39 percent
Neglected: assumed error of E: 0.1 eV
  its effect on the estimate: 0.36 percent
Neglected: temperature noise, rms: 2.0 K
  its effect on mean L: 0.037 percent
Neglected: steam pressure change: 2.0 percent
  its effect on thickness: 1.79 percent
Neglected: wafer cold at start by: 20 K
  warming time constant: 0.5 min
  its effect on thickness: -2.39 percent
tests ok
```
